# Internal fields and interface charge from a doubly averaged GaN/AlN potential

Over one reasonable choice of window, a straight line fitted to the electrostatic potential inside the AlN layer of a model GaN/AlN superlattice gives a field of 27.9 MV/cm. The macroscopic field there is 6.36 MV/cm. In the GaN layer the same fit gives +0.37 MV/cm, where the field is −4.07 MV/cm, so even the sign is wrong. The potential is accurate and the fit is ordinary least squares. The fault lies in what is being fitted: a straight line plus a much larger periodic ripple, which must be averaged out first.

## The potential being fitted

Let \(z\) run along the polar axis \(+c\), from GaN (layer 1) to AlN (layer 2), and let \(\phi(z)\) be the electrostatic potential averaged over the plane normal to \(z\). In Gaussian units

\[
\phi''=-4\pi\rho,\qquad E=-\phi' ,
\]

with \(\rho\) the planar-averaged charge density. A code that reports the electron's potential energy gives \(-e\phi\), whose slope is \(+eE\).

The wurtzite cell has height \(c\) and holds two bilayers, related by a shift \(c/2\) and a rotation about \(c\). The planar average does not see the rotation, so its period is \(L=c/2\), one bilayer.

The example is a microscopic model with rough nitride parameters, not a first-principles calculation. Each bilayer has a cation plane of charge \(+q\) per area at its lower edge and an anion plane of charge \(-q\) at height \(uc=2uL\). With three elementary charges per in-plane cell of 0.08868 nm², \(q=33.83\,e/\mathrm{nm}^2\). Twelve GaN bilayers (\(L_1=0.26\) nm, \(u_1=0.377\)) and eight AlN bilayers (\(L_2=0.25\) nm, \(u_2=0.385\)) give thicknesses \(l_1=3.12\) nm and \(l_2=2.00\) nm. The supercell is periodic, so its mean field is zero.

The anion planes sit on springs and respond to the field. Let a bulk crystal carry a mean field \(E\), and let each anion plane move by \(x\) to the height \(sL\). The field drops by \(4\pi q\) across an anion plane, and its cell average must be \(E\). It is therefore \(E+4\pi q(1-s)\) below the plane and \(E-4\pi qs\) above it. The force acts through the mean of the two, \(E+4\pi q(\tfrac12-s)\), which differs from its zero-field rest value by \(E-4\pi qx/L\). With spring constant \(k\) per area,

\[
kx+q\left(E-\frac{4\pi qx}{L}\right)=0
\;\Rightarrow\;
x=-\frac{qE}{k-4\pi q^2/L}.
\]

The polarization changes by \(-qx/L\), hence

\[
\varepsilon=1+\frac{4\pi}{E}\left(-\frac{qx}{L}\right)=\frac{kL}{kL-4\pi q^2},
\qquad
k=\frac{4\pi q^2}{L}\,\frac{\varepsilon}{\varepsilon-1}.
\]

The springs are set for \(\varepsilon_1=10\) and \(\varepsilon_2=9\). A field of 0.1 V/nm applied to each bulk crystal returned 10.0000 and 9.0000. For sampling on the grid, every plane is given the same Gaussian width of 0.04 nm. This is a convolution with an even, normalized function, which leaves straight slopes unchanged.

## Why the direct fit fails

Inside a layer, a uniform field displaces every cell equally, so \(\phi\) is a linear function plus a periodic ripple. Measured peak to peak about the true line, the ripple is 14.0 V in GaN and 12.8 V in AlN. The macroscopic drop across the whole GaN layer is 1.27 V.

A least-squares line does not ignore a ripple. Over a window of length \(W\), with \(t\) measured from its centre, a term \(A\sin(Gt+\theta)\) contributes the slope

\[
\frac{12}{W^3}\int_{-W/2}^{W/2}t\,A\sin(Gt+\theta)\,dt
=\frac{12A\cos\theta}{W^3}\int_{-W/2}^{W/2}t\sin Gt\,dt ,
\]

because the part even in \(t\) cancels against the factor \(t\). Integration by parts gives

\[
\int_{-W/2}^{W/2}t\sin Gt\,dt=-\frac{W}{G}\cos\frac{GW}{2}+\frac{2}{G^2}\sin\frac{GW}{2}.
\]

For a whole number of periods the second term vanishes and the cosine is \(\pm1\). With \(G=2\pi/L\) the slope error has magnitude

\[
\frac{12A|\cos\theta|}{GW^2}=\frac{6AL}{\pi W^2}|\cos\theta| .
\]

Choosing a whole number of periods therefore does not remove the error. It falls only as \(W^{-2}\) and depends on the phase. Moving the AlN window by about 0.1 nm can change the fitted field by tens of MV/cm and reverse its sign. In AlN, with \(W\approx1.0\) nm and \(A\) taken as half the ripple, the prefactor is about 3 V/nm, or 30 MV/cm. The actual error is \(27.93-6.36\approx21.6\) MV/cm, of the expected size. The GaN window is about twice as long, and its error is 4.4 MV/cm.

## One box average, and what it leaves

The ripple has a known period, so it can be averaged out before fitting. A centred box of length \(B\) replaces \(\phi(z)\) by

\[
\bar\phi(z)=\frac1B\int_{-B/2}^{B/2}\phi(z+s)\,ds .
\]

A linear function is unchanged, since the term odd in \(s\) integrates to zero. A harmonic \(e^{iGz}\) is multiplied by

\[
f_B(G)=\frac1B\int_{-B/2}^{B/2}e^{iGs}ds=\frac{\sin(GB/2)}{GB/2}.
\]

For \(B=L\) and \(G=2\pi n/L\) the numerator is \(\sin\pi n=0\), so every harmonic of the ripple disappears.

The other layer has a different period. Write \(B=L(1+\delta)\), where \(L\) is the period of the layer considered. Then

\[
f_B=\frac{\sin(\pi n+\pi n\delta)}{\pi n(1+\delta)}
=(-1)^n\frac{\sin(\pi n\delta)}{\pi n(1+\delta)}
\approx(-1)^n\frac{\delta}{1+\delta}
\]

for \(n|\delta|\ll1\). The factor \((-1)^n\) is what a shift by half a period does to the \(n\)th harmonic. The box thus leaves a copy of the ripple, shifted by half a period and scaled by \(\delta/(1+\delta)=(B-L)/B\). The GaN box leaves \(0.01/0.26=0.0385\) of the ripple in AlN, and the AlN box leaves \(0.01/0.25=0.040\) in GaN. The measured fractions are 0.0385 and 0.0399.

The fits, all made in the same windows, are:

| Boxes | Ripple GaN, V | Ripple AlN, V | \(E_1\), MV/cm | \(E_2\), MV/cm |
|---|---|---|---|---|
| none | 14.0 | 12.8 | 0.37 | 27.93 |
| \(L_1\) | 0 | 0.49 | −4.07 | 5.53 |
| \(L_2\) | 0.56 | 0 | −3.90 | 6.36 |
| both | 0 | 0 | −4.07 | 6.36 |

Zero here means below \(10^{-12}\) V, which is rounding error. A leftover of 4 percent still spoils the AlN field by 0.82 MV/cm, or 13 percent of that field. The leftover formula accounts for this error. For the dominant harmonic, \(n=1\), the GaN box multiplies the AlN ripple by −0.0385, and \(-0.0385\times21.6=-0.83\) MV/cm. In GaN \(\delta\) is negative, the multiplier is +0.04, and \(0.04\times4.4=0.18\) MV/cm, which is the observed shift from −4.074 to −3.898.

## Two boxes

The table offers two cures. One can average with \(L_1\) and read only the GaN slope, then start again with \(L_2\) and read only the AlN slope. Both fields come out right, and each kernel is short. Applying both boxes in succession costs a wider kernel and brings two advantages.

The first is a single curve valid in both layers, whose second derivative, divided by \(-4\pi\), is one averaged charge density across the interface. The second is tolerance to an imperfect period. If the GaN box is wrong by a small fraction \(\eta\), it leaves about \(\eta\) of the GaN ripple. The AlN box multiplies that remainder by 0.04. For \(\eta=0.01\) the GaN ripple is then about 6 mV instead of 140 mV. This protection exists because the two periods are close. With an AlN period 20 percent shorter than the GaN period, the factor for the dominant harmonic would be 0.23 instead of 0.04.

The order of the boxes does not matter, because their factors multiply:

\[
\bar{\bar\phi}_G=f_{L_1}(G)\,f_{L_2}(G)\,\phi_G .
\]

This is also the practical way to compute the average. The box lengths need not be whole numbers of grid steps, provided that the grid resolves \(\phi\). On grids of 300 and 487 points, where they are not, the double-averaged fields are again −4.0742 and 6.3557 MV/cm. The raw fits are not stable in this way: between 200 and 4000 points they range from 27 to 32 MV/cm in AlN and from 0.37 to 0.74 MV/cm in GaN. On the 512-point grid used here, where the boxes are 26 and 25 steps, the Fourier result agreed with direct double integration within \(10^{-6}\) V at six positions, some of them near the interfaces.

In real space, two boxes make a trapezoidal kernel of half-width

\[
\frac{L_1+L_2}{2}=0.255\ \text{nm}.
\]

Closer to an interface than this, the kernel can mix the two materials, and the averaged curve is no longer a straight line. The two fitted lines do not meet at an interface. In a cell with its anion plane at height \(sL\), the mean potential lies \(2\pi qLs(1-s)\) below the line through the cell boundaries, 14.52 V in GaN and 13.89 V in AlN. The AlN line therefore lies 0.63 V above the GaN line at both interfaces, and the two steps cancel around the supercell. The averaged curve climbs this step smoothly. On the GaN side of the AlN-on-GaN interface it departs monotonically from the GaN line, by 0.11 V at the last grid point and 0.14 V at the interface itself. The averaged charge density there holds a dipole layer as well as the net charge. Slopes can be read as fields only in the layer interiors.

The fit must also avoid whatever region is itself disturbed by the interface. Here that is the Gaussian tail, taken as six widths, and the excluded margin is \(0.255+6\times0.04=0.495\) nm on each side. A layer must be thicker than \(L_1+L_2\) plus the disturbed region at both ends, with some length left to fit. In a first-principles supercell the disturbed region has to be found by inspection. A flat derivative of \(\bar{\bar\phi}\) over the window is the sign that it has been excluded.

## The charge given by the fields alone

Convolution and differentiation commute, so the averaged quantities also obey Poisson's equation. Integrating it from the middle of GaN to the middle of AlN gives

\[
E_2-E_1=4\pi\int\bar{\bar\rho}\,dz=4\pi\sigma_{\rm tot}.
\]

With charges counted in \(e/\mathrm{nm}^2\) and fields in V/nm, \(4\pi\) becomes \(4\pi e=18.095\) V nm, which is \(e/\epsilon_0\) in SI units. Then

\[
\sigma_{\rm tot}=\frac{0.6356+0.4074}{18.095}=0.0576\ e/\mathrm{nm}^2=0.92\ \mu\mathrm{C/cm^2}.
\]

A direct sum over the charged planes, weighted with the averaging kernel, gives the same value. It is nevertheless not the polarization charge of the interface. It includes the charge by which both layers screen their own fields, and it changes with the layer thicknesses, though here only between 0.87 and 0.96 μC/cm², because the two permittivities are close.

## Recovering the polarization charge

Divide the stack into bilayer cells, each starting just below its cation plane. Every cell is neutral, so by Gauss's law the microscopic field has the same value \(D\) at every cell boundary. Inside a cell, with \(z\) measured from its lower edge, the field is \(D+4\pi Q(z)\), where \(Q(z)=\int_0^z\rho\,dz'\). Integration by parts gives

\[
\int_0^L Q\,dz=L\,Q(L)-\int_0^L z\rho\,dz=0-p ,
\]

where \(p\) is the cell dipole per area. The mean field in the cell is therefore

\[
E=D-4\pi p/L=D-4\pi P .
\]

Since \(D\) is common to both layers, \(E_1+4\pi P_1=E_2+4\pi P_2\). In linear response

\[
P_i=P_i(0)+\frac{\varepsilon_i-1}{4\pi}E_i .
\]

Inserting this turns each side into \(\varepsilon_iE_i+4\pi P_i(0)\), so that

\[
\boxed{\;\sigma\equiv P_1(0)-P_2(0)=\frac{\varepsilon_2E_2-\varepsilon_1E_1}{4\pi}\;}
\]

For the example,

\[
\sigma=\frac{9\times0.6356+10\times0.4074}{18.095}=0.541\ e/\mathrm{nm}^2=8.67\ \mu\mathrm{C/cm^2},
\]

or \(5.4\times10^{13}\) elementary charges per cm². This is more than nine times the charge given by the fields alone.

The zero-field cell dipoles provide an independent value. From \(P_i(0)=-q(2u_iL_i)/L_i=-2qu_i\),

\[
\sigma=2q(u_2-u_1)=2\times33.83\times0.008=0.541\ e/\mathrm{nm}^2 .
\]

Pairing each anion with the cation above it would add \(q\) to both polarizations and leave \(\sigma\) unchanged. This requires the same \(q\) in both layers, hence equal ionic charges and a common in-plane lattice. It also requires that the stack consist of whole cells, with no missing or extra charged atoms at the interface.

The charge is positive at the AlN-on-GaN interface. The field points away from it on both sides, which is why \(E_1<0<E_2\), and electrons are attracted to it.

## Thickness and interface dipoles

The cell integrals of the field must add up to zero over the supercell, so \(E_1l_1+E_2l_2=0\). Substituting \(E_2=-E_1l_1/l_2\) into the boxed result gives

\[
E_1=-\frac{4\pi\sigma\,l_2}{\varepsilon_2l_1+\varepsilon_1l_2},\qquad
E_2=\frac{4\pi\sigma\,l_1}{\varepsilon_2l_1+\varepsilon_1l_2}.
\]

Here \(4\pi\sigma=9.794\) V/nm and the denominator is \(28.08+20=48.08\) nm, so \(E_1=-0.407\) V/nm and \(E_2=0.636\) V/nm, as fitted. For \(l_2\gg l_1\) the AlN field vanishes and the GaN field tends to \(-4\pi\sigma/\varepsilon_1\), about −9.8 MV/cm. The fields belong to the supercell, while \(\sigma\) belongs to the pair of materials.

It is tempting to use \(E_1l_1+E_2l_2=0\) to obtain one field from the other. That fails if an interface carries an extra dipole \(p_s\) per area. By the cell argument this dipole contributes \(-4\pi p_s\) to the integral of the field, so

\[
E_1l_1+E_2l_2=4\pi p_s .
\]

Moving the first Al plane up by 0.001 nm makes \(p_s=0.001\,\text{nm}\times q\) and \(4\pi p_s=0.612\) V. The refitted fields are −2.93 and 7.63 MV/cm, and

\[
-0.2928\times3.12+0.7629\times2.00=0.612\ \text{V}.
\]

In this model, a displacement of one picometre has changed the GaN field by 28 percent. In a real crystal the electrons screen the moving charge: with a rough Born charge of 2.6 and an electronic permittivity of 4.6, the change would be about 5 percent. The extracted polarization charge remains 8.67 μC/cm², because the dipole leaves \(D\) common to both layers. Both slopes should therefore be fitted.

## Which permittivity, and when the result fails

The permittivity must describe the same relaxation as the supercell. If the ions have relaxed, the static value is needed. Combining the present fields with rough electronic permittivities, 5.3 for GaN and 4.6 for AlN, would give 4.5 μC/cm², about half the correct charge. With ions frozen in their zero-field positions, the electronic values would be the right ones, and the fields would be larger.

Strain matters too. If a layer is free to change its thickness, a field strains it by \(e_{33}E/C_{33}\), with \(e_{33}\) the piezoelectric and \(C_{33}\) the elastic constant. The strain adds a polarization \(e_{33}^2E/C_{33}\). With rough values of \(e_{33}\), 0.8 C/m² for GaN and 1.5 C/m² for AlN, and \(C_{33}=390\) GPa for both, the permittivities rise by 0.19 and 0.65. At the fields of the example this is worth 0.43 μC/cm², or 5 percent of \(\sigma\).

Free charge at the interface enters the extracted value directly, so the superlattice must be insulating. The drop across the GaN layer is 1.27 V, which is 0.37 of a rough GaN gap of 3.4 eV. The GaN band edges lie inside the AlN gap, so no filled valence state is level with an empty conduction state, and tunnelling between the bands has no final state. If both layers are thickened in proportion and their strain does not change, the fields stay fixed and the drop grows. It reaches 3.4 V at 2.7 times the present thicknesses, near 8 nm of GaN and 5 nm of AlN. Neglecting confinement energies, charge then transfers and the extraction no longer gives \(\sigma\). With rough masses and band offsets, confinement adds nearly 1 eV to the gap and delays the transfer to about 3.4 times the present thicknesses.

Thermal carriers can be estimated from \((\sqrt{m_em_h}\,k_BT/\pi\hbar^2)\,e^{-(E_g-\Delta)/2k_BT}\), where \(\Delta\) is the drop expressed as an energy. With rough masses of 0.2 and 1.0 free-electron masses, they are negligible at 300 K. At a growth temperature of 1300 K, with a rough gap of 2.9 eV, the formula gives \(1.5\times10^{10}\) cm⁻², or 0.03 percent of \(\sigma/e\). It leaves out confinement, which lowers the number by more than a factor of ten.

Beside real GaN/AlN superlattices, the periods, permittivities and fields of several MV/cm are typical, and the polarization charge is close to the rough 10 μC/cm² expected for AlN grown coherently on GaN. The charge was not predicted, however. It follows from the chosen \(u\) values and the nominal charge of three. The sharply layered charge is also a simplification, so the ripple of 14 V should not be carried over to a real crystal. The assumption that devices most clearly break is the absence of free carriers. An electron sheet of \(10^{13}\) cm⁻² lying within the excluded margin at the interface contributes −1.6 μC/cm² and would lower the extracted value by 18 percent. Real electrons spread about a nanometre into the GaN. Those inside the fitting window curve the averaged potential, and a single slope no longer describes the layer.

## The resulting procedure

1. Relax the supercell under stated ionic and strain conditions, and confirm that it is insulating.
2. Average \(\phi\) over the plane and take both bilayer periods from the layer interiors.
3. Multiply the Fourier coefficients by \(f_{L_1}f_{L_2}\) and transform back.
4. Discard at least \((L_1+L_2)/2\) plus the disturbed region at each interface, and fit both slopes.
5. Compute each bulk permittivity under the same relaxation conditions and at the same in-plane lattice constant.
6. Form \((\varepsilon_2E_2-\varepsilon_1E_1)/4\pi\). Repeat with a different ratio of layer thicknesses, holding the in-plane lattice constant fixed (if it follows the ratio, rough piezoelectric constants change \(\sigma\) by 4 to 5 percent between 12:8 and 8:12 bilayers): the fields should change and \(\sigma\) should not.

The numerical output below lists the values at higher precision.

## Computed results

```
In-plane lattice parameter 0.32 nm, cell area 0.08868 nm^2
Ionic charge 3 e, plane charge q = 33.829 e/nm^2
Gaussian width of planes 0.04 nm, 4 pi e = 18.0951 V nm
GaN: period 0.260 nm, u 0.377, bilayers 12, thickness 3.12 nm, measured eps 10.0000
AlN: period 0.250 nm, u 0.385, bilayers 8, thickness 2.00 nm, measured eps 9.0000
Supercell length 5.12 nm, grid points 512
Kernel half-width 0.255 nm, excluded margin 0.495 nm
Largest anion displacement 0.00208 nm
no average: ripple GaN 1.40e+01 V, AlN 1.28e+01 V; fit E GaN 0.367, AlN 27.934 MV/cm
GaN period only: ripple GaN 2.48e-13 V, AlN 4.93e-01 V; fit E GaN -4.074, AlN 5.534 MV/cm
AlN period only: ripple GaN 5.58e-01 V, AlN 1.79e-13 V; fit E GaN -3.898, AlN 6.356 MV/cm
both periods: ripple GaN 2.07e-13 V, AlN 1.30e-13 V; fit E GaN -4.074, AlN 6.356 MV/cm
Ripple fraction left by GaN box in AlN 0.0385 (estimate 0.0385)
Ripple fraction left by AlN box in GaN 0.0399 (estimate 0.0400)
Largest deviation from GaN line near interface 0.1148 V
Field in GaN E1 = -4.0742 MV/cm = -0.40742 V/nm
Field in AlN E2 = 6.3557 MV/cm = 0.63557 V/nm
Total charge from fields 0.9235 uC/cm2
Total charge from plane sum 0.9235 uC/cm2
Polarization charge from fields 8.6720 uC/cm2
Polarization charge from bulk dipoles 8.6720 uC/cm2
Polarization charge as number density 5.413e+13 e/cm2
Displaced plane: shift 0.001 nm, E1 -2.9283, E2 7.6289 MV/cm
Displaced plane: E1 l1 + E2 l2 = 0.6121 V, 4 pi q shift = 0.6121 V
Displaced plane: polarization charge 8.6720 uC/cm2
Rough e33: GaN 0.8, AlN 1.5 C/m2; C33 390 GPa
Piezoelectric part of eps: GaN 0.185, AlN 0.652
Its effect on extracted charge 0.434 uC/cm2 (5.0 percent)
Rough electronic eps: GaN 5.3, AlN 4.6; charge if misused 4.501 uC/cm2
Potential drop across GaN 1.271 V
Rough GaN masses: electron 0.2, hole 1.0 free-electron masses
At 300 K: rough gap 3.4 eV, drop/gap 0.374, thermal carriers 6.3e-06 cm-2
At 1300 K: rough gap 2.9 eV, drop/gap 0.438, thermal carriers 1.5e+10 cm-2
```
